# Surface Potential of a CCD Well, Empty and Partly Filled: verification in Python

```python
"""Surface potential of a p-type silicon CCD well, empty and filled.
Result under test (depletion approximation, electrons in a surface sheet):
  psi = U + V0 - sqrt(V0**2 + 2*U*V0),  U = V - q*N/C_ox,
  V0 = q*eps_s*N_A/C_ox**2.
psi: surface potential; V: gate voltage above flat band; N: stored
electrons per area; N_A: acceptor density; C_ox: oxide capacitance per
area; eps_s: silicon permittivity. Lengths are in cm, potentials in V.
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, trapezoid
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve

q = const.e
eps0 = const.epsilon_0 / 100.0
eps_s, eps_ox = 11.7 * eps0, 3.9 * eps0
N_A, t_ox, V_gate, N_packet = 1e15, 100e-7, 10.0, 1e12
V_barrier, T_room, T_cold = 2.0, 300.0, 230.0
C_ox = eps_ox / t_ox
V0 = q * eps_s * N_A / C_ox**2


def thermal_voltage(T):
    return const.k * T / q


def psi_formula(V, N):
    U = V - q * N / C_ox
    return U + V0 - np.sqrt(V0**2 + 2 * U * V0)


def depletion_width(psi):
    return np.sqrt(2 * eps_s * psi / (q * N_A))


# Poisson first integral with Boltzmann holes and electrons.
def electron_pressure(psi_s, T):
    """Field energy density left for electrons, in J/cm^3."""
    vt = thermal_voltage(T)
    field = C_ox * (V_gate - psi_s) / eps_s
    hole_part = q * N_A * (psi_s - vt * (1 - np.exp(-psi_s / vt)))
    return eps_s * field**2 / 2 - hole_part


def packet_from_potential(psi_s, T):
    """Return stored density, mean depth and surface concentration."""
    vt = thermal_voltage(T)
    n_surface = electron_pressure(psi_s, T) / (q * vt)
    drop = np.linspace(0, 40 * vt, 20001)
    psi = psi_s - drop
    n = n_surface * np.exp(-drop / vt)
    energy = q * N_A * (psi - vt * (1 - np.exp(-psi / vt))) + q * vt * n
    field = np.sqrt(2 * energy / eps_s)
    depth = cumulative_trapezoid(1 / field, drop, initial=0)
    stored = trapezoid(n / field, drop)
    moment = trapezoid(depth * n / field, drop)
    return stored, moment / max(stored, 1e-30), n_surface


def psi_boltzmann(N, T):
    empty = brentq(lambda p: electron_pressure(p, T), 1.0, V_gate)
    if N == 0:
        return empty
    return brentq(lambda p: packet_from_potential(p, T)[0] - N,
                  2.0, empty)


# Finite volumes: empty silicon, holes in equilibrium, gates on top.
def grid_surface_potential(gates, dx, ny, depth=6e-4):
    gates = np.asarray(gates, dtype=float)
    nx, h, vt = len(gates), depth / ny, thermal_voltage(T_room)
    volume = np.full(ny, h)
    volume[0] = h / 2
    main = np.full(ny, 2 * eps_s / h)
    main[0] = eps_s / h + C_ox
    side = np.full(ny - 1, -eps_s / h)
    vertical = sp.diags([side, main, side], [-1, 0, 1])
    jump = np.diff(np.eye(nx), axis=0)
    lateral = sp.csr_matrix(eps_s / dx**2 * (jump.T @ jump))
    A = (sp.kron(sp.eye(nx), vertical)
         + sp.kron(lateral, sp.diags(volume))).tocsc()
    weight = q * N_A * np.tile(volume, nx)
    source = np.zeros(nx * ny)
    source[::ny] = C_ox * gates
    psi = np.zeros(nx * ny)
    # Zero is a lower solution: Newton then rises monotonically.
    for _ in range(120):
        holes = np.exp(-psi / vt)
        residual = A @ psi + weight * (1 - holes) - source
        jacobian = (A + sp.diags(weight * holes / vt)).tocsc()
        step = spsolve(jacobian, -residual)
        psi = psi + step
        if np.max(np.abs(step)) < 1e-8:
            return psi[::ny]
    raise RuntimeError("Poisson iteration did not converge")


psi_e, psi_f = psi_formula(V_gate, 0), psi_formula(V_gate, N_packet)
W_e, W_f = depletion_width(psi_e), depletion_width(psi_f)
QB_e, QB_f = q * N_A * W_e, q * N_A * W_f
Vox_e, Vox_f = QB_e / C_ox, (QB_f + q * N_packet) / C_ox
U_f = V_gate - q * N_packet / C_ox
assert abs(psi_e + Vox_e - V_gate) < 1e-10
assert abs(psi_f + Vox_f - V_gate) < 1e-10
false_root = V_gate + V0 + np.sqrt(V0**2 + 2 * V_gate * V0)
assert false_root > V_gate

# Full carrier distributions against the depletion formula.
vt = thermal_voltage(T_room)
exact_e = psi_boltzmann(0, T_room)
exact_f = psi_boltzmann(N_packet, T_room)
grid_e = grid_surface_potential([V_gate], 1.0, 600)[0]
assert abs(grid_e - exact_e) < 1e-3
assert abs(exact_e - psi_e) < 0.01
assert abs(exact_f - psi_f) < 0.03
_, x_mean, n_surface = packet_from_potential(exact_f, T_room)
CD_e, CD_f = eps_s / W_e, eps_s / W_f
share_e, share_f = CD_e / (C_ox + CD_e), CD_f / (C_ox + CD_f)
layer_drop = q * N_packet * x_mean / eps_s
shift_e, shift_f = share_e * vt, share_f * (vt + layer_drop)
assert abs(exact_e - psi_e - shift_e) < 2e-4
assert abs(exact_f - psi_f - shift_f) < 4e-4

# Slope from the full distribution against the capacitance rule.
dN = 1e10
slope_num = (psi_boltzmann(N_packet + dN, T_room)
             - psi_boltzmann(N_packet - dN, T_room)) / (2 * dN)
slope = -q / (C_ox + CD_f)
assert abs(slope_num / slope - 1) < 0.005
linear_drop = q * N_packet / (C_ox + CD_e)

# Packet that levels the storage well with its barrier.
psi_b = psi_formula(V_barrier, 0)
N_spill = C_ox * (V_gate - V_barrier) / q
N_level = brentq(lambda n: psi_formula(V_gate, n) - psi_b, 0, 2e12)
assert abs(N_level / N_spill - 1) < 1e-8
assert N_packet < N_spill

# Centre of an empty gate between barrier gates of equal length.
uniform = grid_surface_potential([V_gate], 1.0, 100)[0]
lateral_drop = {}
for length_um in (10, 3):
    gates = [V_gate] * 25 + [V_barrier] * 25
    dx = length_um * 1e-4 / 50
    centre = grid_surface_potential(gates, dx, 100)[0]
    lateral_drop[length_um] = uniform - centre
assert 0 < lateral_drop[10] < 0.1
assert lateral_drop[3] > lateral_drop[10]

# Rough material values used only to size neglected effects.
n_i, lifetime, surface_speed = 1e10, 1e-3, 1.0
psi_inv = 2 * vt * np.log(N_A / n_i)
N_inv = (C_ox * (V_gate - psi_inv)
         - q * N_A * depletion_width(psi_inv)) / q
dark_rate = n_i / 2 * (W_e / lifetime + surface_speed)
time_one_percent = 0.01 * N_packet / dark_rate
mass_dos = 1.08 * const.m_e
N_c = 2e-6 * (mass_dos * const.k * T_room
              / (2 * np.pi * const.hbar**2))**1.5
assert n_surface < N_c
field_e = QB_e / eps_s
field_f = (QB_f + q * N_packet) / eps_s
field_below = QB_f / eps_s
ionization = quad(lambda x: 7.0e5 * np.exp(
    -1.23e6 / (field_e * (1 - x / W_e))), 0, 0.99 * W_e,
    epsabs=1e-18)[0]
assert ionization < 1e-3
barrier_eV, mass_ox = 3.1, 0.42
B_tunnel = (4 * np.sqrt(2 * mass_ox * const.m_e)
            * (barrier_eV * q)**1.5 / (3 * const.hbar * q))
field_ox = Vox_f / t_ox
assert Vox_f > barrier_eV
tunnel_exponent = B_tunnel / (field_ox * 100)
assert tunnel_exponent > 100
cold_f = psi_boltzmann(N_packet, T_cold)
nm_shift = share_f * q * N_packet * 1e-7 / eps_s


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Acceptor density", N_A, "cm^-3")
show("Oxide thickness", t_ox * 1e7, "nm")
show("Gate voltage above flat band", V_gate, "V")
show("Stored packet", N_packet, "cm^-2")
show("Relative permittivity, silicon", eps_s / eps0)
show("Relative permittivity, oxide", eps_ox / eps0)
show("Temperature", T_room, "K")
show("Thermal voltage", vt * 1e3, "mV", ".2f")
show("Oxide capacitance", C_ox * 1e9, "nF/cm2", ".2f")
show("Voltage V0", V0, "V", ".4f")
show("Packet charge", q * N_packet * 1e9, "nC/cm2", ".1f")
show("Packet voltage qN/C_ox", q * N_packet / C_ox, "V", ".3f")
show("Reduced gate voltage U, filled", U_f, "V", ".3f")
show("SURFACE POTENTIAL, EMPTY", psi_e, "V", ".3f")
show("SURFACE POTENTIAL, FILLED", psi_f, "V", ".3f")
show("Fall in surface potential", psi_e - psi_f, "V", ".3f")
show("Rejected larger root, empty", false_root, "V", ".3f")
show("Depletion width, empty", W_e * 1e4, "um", ".3f")
show("Depletion width, filled", W_f * 1e4, "um", ".3f")
show("Depletion charge, empty", QB_e * 1e9, "nC/cm2", ".2f")
show("Depletion charge, filled", QB_f * 1e9, "nC/cm2", ".2f")
show("Oxide drop, empty", Vox_e, "V", ".3f")
show("Oxide drop, filled", Vox_f, "V", ".3f")
show("Depletion capacitance, empty", CD_e * 1e9, "nF/cm2", ".2f")
show("Depletion capacitance, filled", CD_f * 1e9, "nF/cm2", ".2f")
show("Linear estimate of fall", linear_drop, "V", ".3f")
show("Slope at filled well", slope * 1e11, "V per 1e11 cm^-2", ".4f")
show("Same slope, full carriers", slope_num * 1e11,
     "V per 1e11 cm^-2", ".4f")
show("Barrier gate above flat band", V_barrier, "V")
show("Barrier surface potential", psi_b, "V", ".3f")
show("Spill limit", N_spill, "cm^-2", ".3e")
show("Rough inversion potential", psi_inv, "V", ".2f")
show("Rough equilibrium electron charge", N_inv, "cm^-2", ".2e")
show("Full-carrier potential, empty", exact_e, "V", ".4f")
show("Finite-volume potential, empty", grid_e, "V", ".4f")
show("Full-carrier potential, filled", exact_f, "V", ".4f")
show("Correction, empty", (exact_e - psi_e) * 1e3, "mV", ".2f")
show("Correction, filled", (exact_f - psi_f) * 1e3, "mV", ".2f")
show("Predicted correction, empty", shift_e * 1e3, "mV", ".2f")
show("Predicted correction, filled", shift_f * 1e3, "mV", ".2f")
show("Mean electron depth", x_mean * 1e7, "nm", ".2f")
show("Shift per extra nm of depth", nm_shift * 1e3, "mV", ".2f")
show("Surface electrons / band density", n_surface / N_c, "", ".2f")
show("Filled potential at 230 K", cold_f, "V", ".4f")
show("Centre lowering, 10 um gates", lateral_drop[10] * 1e3, "mV", ".2f")
show("Centre lowering, 3 um gates", lateral_drop[3] * 1e3, "mV", ".1f")
show("Silicon surface field, empty", field_e * 1e-6, "MV/cm", ".3f")
show("Silicon surface field, filled", field_f * 1e-6, "MV/cm", ".3f")
show("Field below packet", field_below * 1e-6, "MV/cm", ".3f")
show("Oxide field, filled", field_ox * 1e-6, "MV/cm", ".3f")
show("Avalanche integral, empty", ionization, "", ".1e")
show("Tunnelling exponent, filled", tunnel_exponent, "", ".0f")
show("Rough carrier lifetime", lifetime * 1e3, "ms")
show("Rough surface generation speed", surface_speed, "cm/s")
show("Rough intrinsic density", n_i, "cm^-3")
show("Dark generation, empty", dark_rate, "cm^-2 s^-1", ".1e")
show("Time to add 1% of packet", time_one_percent, "s", ".1f")
print("all assertions hold")
```

Printed output:

```
Acceptor density: 1e+15 cm^-3
Oxide thickness: 100 nm
Gate voltage above flat band: 10 V
Stored packet: 1e+12 cm^-2
Relative permittivity, silicon: 11.7
Relative permittivity, oxide: 3.9
Temperature: 300 K
Thermal voltage: 25.85 mV
Oxide capacitance: 34.53 nF/cm2
Voltage V0: 0.1392 V
Packet charge: 160.2 nC/cm2
Packet voltage qN/C_ox: 4.640 V
Reduced gate voltage U, filled: 5.360 V
SURFACE POTENTIAL, EMPTY: 8.465 V
SURFACE POTENTIAL, FILLED: 4.270 V
Fall in surface potential: 4.195 V
Rejected larger root, empty: 11.813 V
Depletion width, empty: 3.309 um
Depletion width, filled: 2.350 um
Depletion charge, empty: 53.01 nC/cm2
Depletion charge, filled: 37.65 nC/cm2
Oxide drop, empty: 1.535 V
Oxide drop, filled: 5.730 V
Depletion capacitance, empty: 3.13 nF/cm2
Depletion capacitance, filled: 4.41 nF/cm2
Linear estimate of fall: 4.254 V
Slope at filled well: -0.4114 V per 1e11 cm^-2
Same slope, full carriers: -0.4104 V per 1e11 cm^-2
Barrier gate above flat band: 2 V
Barrier surface potential: 1.380 V
Spill limit: 1.724e+12 cm^-2
Rough inversion potential: 0.60 V
Rough equilibrium electron charge: 1.94e+12 cm^-2
Full-carrier potential, empty: 8.4671 V
Finite-volume potential, empty: 8.4671 V
Full-carrier potential, filled: 4.2796 V
Correction, empty: 2.15 mV
Correction, filled: 9.70 mV
Predicted correction, empty: 2.15 mV
Predicted correction, filled: 9.66 mV
Mean electron depth: 3.85 nm
Shift per extra nm of depth: 1.75 mV
Surface electrons / band density: 0.16
Filled potential at 230 K: 4.2774 V
Centre lowering, 10 um gates: 12.94 mV
Centre lowering, 3 um gates: 371.1 mV
Silicon surface field, empty: 0.051 MV/cm
Silicon surface field, filled: 0.191 MV/cm
Field below packet: 0.036 MV/cm
Oxide field, filled: 0.573 MV/cm
Avalanche integral, empty: 3.2e-10
Tunnelling exponent, filled: 422
Rough carrier lifetime: 1 ms
Rough surface generation speed: 1 cm/s
Rough intrinsic density: 1e+10 cm^-3
Dark generation, empty: 6.7e+09 cm^-2 s^-1
Time to add 1% of packet: 1.5 s
all assertions hold
```
